# Slope of the Boundary Between Two Surface Reconstructions of a Compound: test program

```python
"""Slope of the boundary between two surface reconstructions of a compound AB.

Result under test: d(mu_A)/dT = -(s_beta - s_alpha)/(Gamma_beta - Gamma_alpha)
mu_A  : chemical potential of A, on a temperature-independent energy zero
s     : excess entropy per surface cell, S - N_B * s_bulk
Gamma : excess atom number per surface cell, N_A - N_B
omega : surface grand potential per cell; equal in both phases on the boundary
Example: AlN(0001), A = Al, B = N, one N adatom (alpha) or one Al adatom (beta)
per 2x2 cell. Parameters are rough typical values, not a DFT calculation.
Energies are in eV, entropies in eV/K unless a label says otherwise.
Energy zeros: static bulk Al per atom, half a static N2 molecule, bare surface.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

kB = sc.k / sc.e
T0 = 1400.0
E_FORM = -3.2
BULK_MODES = np.array([0.045] * 3 + [0.080] * 3)
AL_REF_MODES = np.array([0.023] * 3)
ALPHA = dict(energy=-3.2, modes=np.array([0.070] * 3), n_al=0, n_n=1)
BETA = dict(energy=-2.0, modes=np.array([0.025] * 3), n_al=1, n_n=0)
E_ATOM = 3.4          # lowest level of a free Al atom, above static bulk Al
G_ATOM = 6.0          # degeneracy of the Al 2P term, splitting ignored
M_AL = 27.0 * sc.atomic_mass
M_N = 14.0 * sc.atomic_mass


def vib_free(modes, T):
    return np.sum(0.5 * modes + kB * T * np.log1p(-np.exp(-modes / (kB * T))))


def vib_entropy(modes, T):
    x = modes / (kB * T)
    return kB * np.sum(x / np.expm1(x) - np.log1p(-np.exp(-x)))


def g_bulk(T):
    return E_FORM + vib_free(BULK_MODES, T)


def omega(phase, T, mu):
    mu_n = g_bulk(T) - mu
    return (phase["energy"] + vib_free(phase["modes"], T)
            - phase["n_al"] * mu - phase["n_n"] * mu_n)


def excess(phase, T, scale=1.0):
    s = (vib_entropy(scale * phase["modes"], T)
         - phase["n_n"] * vib_entropy(scale * BULK_MODES, T))
    return s, phase["n_al"] - phase["n_n"]


def law(T, scale=1.0):
    sa, ga = excess(ALPHA, T, scale)
    sb, gb = excess(BETA, T, scale)
    return -(sb - sa) / (gb - ga)


def crossing(f_alpha, f_beta, T):
    return brentq(lambda mu: f_alpha(T, mu) - f_beta(T, mu), -4.0, 1.0,
                  xtol=1e-14)


def derivative(f, T, h=1.0):
    return (f(T + h) - f(T - h)) / (2 * h)


def boundary(T):
    return crossing(lambda t, m: omega(ALPHA, t, m),
                    lambda t, m: omega(BETA, t, m), T)


# Oscillator entropy from explicit level probabilities.
levels = np.arange(2000)
for quantum in (0.023, 0.045, 0.080):
    log_p = -levels * quantum / (kB * T0)
    log_p = log_p - logsumexp(log_p)
    gibbs = -kB * np.sum(np.exp(log_p) * log_p)
    assert abs(gibbs / vib_entropy(np.array([quantum]), T0) - 1) < 1e-9

# Boundary by root search, differentiated numerically, against the law.
for T in (300.0, 1000.0, 1400.0, 1600.0):
    assert abs(derivative(boundary, T) / law(T) - 1) < 1e-5
assert abs(derivative(boundary, 20.0)) < 1e-4 * abs(law(T0))
mu0 = boundary(T0)
assert omega(BETA, T0, mu0 + 0.1) < omega(ALPHA, T0, mu0 + 0.1)
assert omega(BETA, T0, mu0 - 0.1) > omega(ALPHA, T0, mu0 - 0.1)
assert omega(BETA, T0, mu0) < 0.0   # both phases lie below the bare surface

# Nitrogen axis: excesses counted relative to Al instead of N.
s_bulk = vib_entropy(BULK_MODES, T0)
s_n = vib_entropy(ALPHA["modes"], T0)
s_al = vib_entropy(BETA["modes"], T0)
slope_n = -((s_al - s_bulk) - s_n) / (-1 - 1)
slope_n_numeric = derivative(lambda T: g_bulk(T) - boundary(T), T0)
assert abs(slope_n_numeric / slope_n - 1) < 1e-5
assert abs(slope_n - (-s_bulk - law(T0))) < 1e-12

# Axis relative to elemental Al at the same temperature.
s_ref = vib_entropy(AL_REF_MODES, T0)
slope_rel = law(T0) + s_ref


def relative_boundary(T):
    return boundary(T) - vib_free(AL_REF_MODES, T)


assert abs(derivative(relative_boundary, T0) - slope_rel) < 1e-5 * abs(law(T0))


# Ideal Al vapour in equilibrium with the boundary.
def quantum_pressure(T):
    wavelength = sc.h / np.sqrt(2 * np.pi * M_AL * sc.k * T)
    return G_ATOM * sc.k * T / wavelength**3


def log_pressure(T):
    return np.log(quantum_pressure(T)) + (boundary(T) - E_ATOM) / (kB * T)


s_gas = kB * (np.log(quantum_pressure(T0)) - log_pressure(T0) + 2.5)
dlnp = (law(T0) + s_gas) / (kB * T0)
assert abs(derivative(log_pressure, T0) / dlnp - 1) < 1e-5

# Coupled slab: a wall-bound chain N-Al-N-Al... plus one adatom.
K_BOND, K_SITE = 150.0, 45.0   # N/m; K_SITE stands for lateral neighbours
TO_EV = sc.hbar / sc.e


def slab_modes(n_units, adatom_mass, adatom_spring):
    masses = np.array([M_N, M_AL] * n_units + [adatom_mass])
    springs = np.array([K_BOND] * (2 * n_units) + [adatom_spring])
    force = np.diag(K_SITE + springs + np.append(springs[1:], 0.0))
    force -= np.diag(springs[1:], 1) + np.diag(springs[1:], -1)
    return TO_EV * np.sqrt(np.linalg.eigvalsh(
        force / np.sqrt(np.outer(masses, masses))))


N_Q = 200
bloch = []
for q in 2 * np.pi * (np.arange(N_Q) + 0.5) / N_Q:
    off = -K_BOND * (1 + np.exp(-1j * q)) / np.sqrt(M_N * M_AL)
    diag = 2 * K_BOND + K_SITE
    matrix = np.array([[diag / M_N, off], [np.conj(off), diag / M_AL]])
    bloch.extend(TO_EV * np.sqrt(np.linalg.eigvalsh(matrix)))
bloch = np.array(bloch)

slab_excess = []
for n_units in (15, 30):
    modes_a = slab_modes(n_units, M_N, 120.0)
    modes_b = slab_modes(n_units, M_AL, 40.0)

    def slab_omega(modes, energy, n_al, n_n, T, mu):
        mu_n = E_FORM + vib_free(bloch, T) / N_Q - mu
        return (n_units * E_FORM + energy + vib_free(modes, T)
                - n_al * mu - n_n * mu_n)

    def slab_boundary(T):
        return crossing(
            lambda t, m: slab_omega(modes_a, -3.2, n_units, n_units + 1, t, m),
            lambda t, m: slab_omega(modes_b, -2.0, n_units + 1, n_units, t, m),
            T)

    s_unit = vib_entropy(bloch, T0) / N_Q
    sa = vib_entropy(modes_a, T0) - (n_units + 1) * s_unit
    sb = vib_entropy(modes_b, T0) - n_units * s_unit
    slab_excess.append((sa, sb))
    slab_slope = derivative(slab_boundary, T0)
    assert abs(slab_slope / (-(sb - sa) / 2) - 1) < 1e-5
assert np.allclose(slab_excess[0], slab_excess[1], rtol=0, atol=1e-8 * kB)


# Empty cells inside each phase: noninteger excess numbers.
# The trial energies below illustrate the formula and are no estimate for this
# surface, where an independent empty cell would have energy zero.
def leaky(phase, e_empty, T, mu):
    empty = dict(energy=e_empty, modes=np.array([]), n_al=0, n_n=0)
    states = (phase, empty)
    w = np.array([omega(state, T, mu) for state in states])
    total = -kB * T * logsumexp(-w / (kB * T))
    p = np.exp((total - w) / (kB * T))
    values = np.array([excess(state, T) for state in states])
    s = p @ values[:, 0] - kB * np.sum(p * np.log(p))
    return total, s, p @ values[:, 1], p[1]


EMPTY_A, EMPTY_B = -0.3, -0.7


def leaky_boundary(T):
    return crossing(lambda t, m: leaky(ALPHA, EMPTY_A, t, m)[0],
                    lambda t, m: leaky(BETA, EMPTY_B, t, m)[0], T)


mu_leaky = leaky_boundary(T0)
_, sa, ga, empty_a = leaky(ALPHA, EMPTY_A, T0, mu_leaky)
_, sb, gb, empty_b = leaky(BETA, EMPTY_B, T0, mu_leaky)
slope_leaky = -(sb - sa) / (gb - ga)
assert abs(derivative(leaky_boundary, T0) / slope_leaky - 1) < 1e-5
assert abs(slope_leaky / law(T0) - 1) > 1e-3   # the case differs from integers

# Random placing of one adatom per four sites: count against mixing entropy.
theta = 0.25
s_mix = -4 * (theta * np.log(theta) + (1 - theta) * np.log(1 - theta))
n_ad = 100000
count = (gammaln(4 * n_ad + 1) - gammaln(n_ad + 1)
         - gammaln(3 * n_ad + 1)) / n_ad
assert abs(count / s_mix - 1) < 1e-3


# Triangular two-state lattice: critical coupling from strip transfer matrices.
def scaled_gap(K, width):
    bits = (np.arange(2**width)[:, None] >> np.arange(width)) & 1
    spin = 2.0 * bits - 1
    row = np.sum(spin * np.roll(spin, -1, axis=1), axis=1)
    between = spin @ (spin + np.roll(spin, -1, axis=1)).T
    lam = np.sort(np.abs(np.linalg.eigvals(np.exp(K * (row[:, None] + between)))))
    return width * np.log(lam[-1] / lam[-2])


K_strip = brentq(lambda K: scaled_gap(K, 7) - scaled_gap(K, 5), 0.2, 0.35,
                 xtol=1e-6)
assert abs(K_strip / (np.log(3) / 4) - 1) < 0.01
mismatch_min = kB * T0 * np.log(3) / 2

# Error of the adatom energy difference: boundary moves, slope does not.
BETA_SHIFTED = dict(BETA, energy=BETA["energy"] + 0.2)


def shifted_boundary(T):
    return crossing(lambda t, m: omega(ALPHA, t, m),
                    lambda t, m: omega(BETA_SHIFTED, t, m), T)


mu_shift = shifted_boundary(T0) - mu0
assert abs(derivative(shifted_boundary, T0) / law(T0) - 1) < 1e-5

# Rough data for the melted Al reference and the Al fine structure.
S_MELT, T_MELT, SPLIT = 1.4 * kB, 930.0, 0.014
melt_shift = -(T0 - T_MELT) * S_MELT
mu_ref = vib_free(AL_REF_MODES, T0)
assert mu0 < mu_ref + melt_shift   # no Al droplets at the boundary
fine = (2 + 4 * np.exp(-SPLIT / (kB * T0))) / G_ATOM
pv_bulk = sc.atm * 0.021e-27 / sc.e
static_mu = (BETA["energy"] - ALPHA["energy"] + E_FORM) / 2
torr = sc.atm / 760


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


print("INPUTS (rough model values)")
show("Temperature", f"{T0:.0f}", "K")
show("AlN static formation energy", f"{E_FORM:.1f}", "eV")
show("N adatom energy", f"{ALPHA['energy']:.1f}", "eV")
show("Al adatom energy", f"{BETA['energy']:.1f}", "eV")
show("N adatom mode, three times", f"{ALPHA['modes'][0]:.3f}", "eV")
show("Al adatom mode, three times", f"{BETA['modes'][0]:.3f}", "eV")
show("Bulk AlN modes, three times each",
     f"{BULK_MODES[0]:.3f} and {BULK_MODES[-1]:.3f}", "eV")
show("Elemental Al mode, three times", f"{AL_REF_MODES[0]:.3f}", "eV")
show("Free Al atom energy", f"{E_ATOM:.1f}", "eV")
print("RESULTS AT THE TEMPERATURE ABOVE")
show("Entropy of N adatom", f"{s_n / kB:.3f}", "kB")
show("Entropy of Al adatom", f"{s_al / kB:.3f}", "kB")
show("Entropy of bulk AlN per formula unit", f"{s_bulk / kB:.3f}", "kB")
show("Excess entropy alpha", f"{excess(ALPHA, T0)[0] / kB:.3f}", "kB/cell")
show("Excess entropy beta", f"{excess(BETA, T0)[0] / kB:.3f}", "kB/cell")
show("Excess Al number alpha, beta",
     f"{excess(ALPHA, T0)[1]}, {excess(BETA, T0)[1]}", "per cell")
show("Static boundary mu_Al, no vibrations", f"{static_mu:.3f}", "eV")
show("Boundary mu_Al", f"{mu0:.4f}", "eV")
show("Surface grand potential there", f"{omega(BETA, T0, mu0):.3f}", "eV/cell")
show("Slope from entropies", f"{1e3 * law(T0):.5f}", "meV/K")
show("Slope from root search", f"{1e3 * derivative(boundary, T0):.5f}", "meV/K")
show("Slope of mu_N", f"{1e3 * slope_n:.4f}", "meV/K")
show("Entropy of elemental Al", f"{s_ref / kB:.3f}", "kB")
show("mu of elemental solid Al", f"{mu_ref:.4f}", "eV")
show("Boundary relative to solid Al", f"{mu0 - mu_ref:.4f}", "eV")
show("Slope relative to solid Al", f"{1e3 * slope_rel:.4f}", "meV/K")
show("Al vapour entropy", f"{s_gas / kB:.2f}", "kB")
show("d ln p_Al / dT", f"{dlnp:.5f}", "1/K")
print("BOUNDARY: T (K), mu_Al (eV), slope (meV/K), p_Al (Torr)")
for T in (1000.0, 1200.0, 1400.0, 1600.0):
    print(f"{T:.0f}  {boundary(T):.4f}  {1e3 * law(T):.4f}  "
          f"{np.exp(log_pressure(T)) / torr:.2e}")
print("COUPLED SLAB TEST")
show("Slope, 30 units thick", f"{1e3 * slab_slope:.5f}", "meV/K")
print("NEGLECTED EFFECTS")
show("Assumed empty-cell energies alpha, beta", f"{EMPTY_A}, {EMPTY_B}", "eV")
show("Empty fraction alpha, beta", f"{empty_a:.5f}, {empty_b:.5f}")
show("Excess Al number alpha, beta with empty cells", f"{ga:.5f}, {gb:.5f}")
show("Slope with empty cells", f"{1e3 * slope_leaky:.5f}", "meV/K")
show("Slope with all modes 5% softer", f"{1e3 * law(T0, 0.95):.5f}", "meV/K")
show("Random-site entropy", f"{s_mix:.3f}", "kB/cell")
show("Slope change if only beta is fully random", f"{-1e3 * kB * s_mix / 2:.4f}", "meV/K")
show("Assumed Al melting entropy", f"{S_MELT / kB:.1f}", "kB")
show("Shift of Al reference by melting", f"{melt_shift:.3f}", "eV")
show("Slope relative to liquid Al", f"{1e3 * (slope_rel + S_MELT):.4f}", "meV/K")
show("Pressure factor from Al fine structure", f"{fine:.3f}")
show("Boundary shift for 0.2 eV energy error", f"{mu_shift:.3f}", "eV")
show("Pressure factor of that shift", f"{np.exp(mu_shift / (kB * T0)):.2f}")
show("Bulk pV term at 1 atm", f"{pv_bulk:.1e}", "eV")
show("Least unlike-neighbour cost for a sharp line", f"{mismatch_min:.4f}", "eV")
show("Critical coupling, strips and ln(3)/4",
     f"{K_strip:.5f}, {np.log(3) / 4:.5f}")
print("success")
```

Running it gives:

```
INPUTS (rough model values)
Temperature: 1400 K
AlN static formation energy: -3.2 eV
N adatom energy: -3.2 eV
Al adatom energy: -2.0 eV
N adatom mode, three times: 0.070 eV
Al adatom mode, three times: 0.025 eV
Bulk AlN modes, three times each: 0.045 and 0.080 eV
Elemental Al mode, three times: 0.023 eV
Free Al atom energy: 3.4 eV
RESULTS AT THE TEMPERATURE ABOVE
Entropy of N adatom: 4.675 kB
Entropy of Al adatom: 7.727 kB
Entropy of bulk AlN per formula unit: 10.263 kB
Excess entropy alpha: -5.588 kB/cell
Excess entropy beta: 7.727 kB/cell
Excess Al number alpha, beta: -1, 1 per cell
Static boundary mu_Al, no vibrations: -1.000 eV
Boundary mu_Al: -1.4370 eV
Surface grand potential there: -1.132 eV/cell
Slope from entropies: -0.57370 meV/K
Slope from root search: -0.57370 meV/K
Slope of mu_N: -0.3107 meV/K
Entropy of elemental Al: 7.977 kB
mu of elemental solid Al: -0.5993 eV
Boundary relative to solid Al: -0.8377 eV
Slope relative to solid Al: 0.1137 meV/K
Al vapour entropy: 42.59 kB
d ln p_Al / dT: 0.02567 1/K
BOUNDARY: T (K), mu_Al (eV), slope (meV/K), p_Al (Torr)
1000  -1.2237  -0.4882  2.58e-12
1200  -1.3261  -0.5344  1.16e-08
1400  -1.4370  -0.5737  4.65e-06
1600  -1.5552  -0.6079  4.13e-04
COUPLED SLAB TEST
Slope, 30 units thick: -0.17921 meV/K
NEGLECTED EFFECTS
Assumed empty-cell energies alpha, beta: -0.3, -0.7 eV
Empty fraction alpha, beta: 0.00100, 0.02745
Excess Al number alpha, beta with empty cells: -0.99900, 0.97255
Slope with empty cells: -0.57762 meV/K
Slope with all modes 5% softer: -0.58682 meV/K
Random-site entropy: 2.249 kB/cell
Slope change if only beta is fully random: -0.0969 meV/K
Assumed Al melting entropy: 1.4 kB
Shift of Al reference by melting: -0.057 eV
Slope relative to liquid Al: 0.2343 meV/K
Pressure factor from Al fine structure: 0.927
Boundary shift for 0.2 eV energy error: 0.100 eV
Pressure factor of that shift: 2.29
Bulk pV term at 1 atm: 1.3e-05 eV
Least unlike-neighbour cost for a sharp line: 0.0663 eV
Critical coupling, strips and ln(3)/4: 0.27461, 0.27465
success
```
